Appendix: Overlay from interlayer fringes and the whole-period ambiguity

Setting and conventions

Two bonded wafers carry parallel copper gratings of equal pitch p = 400 nm, whose centre planes are D = 2000 nm apart. The x axis runs along the common grating vector. The z axis is the wafer normal, pointing from the first grating to the second. The overlay d is the x displacement of a line centre in the second grating from a line centre in the first, and coarse alignment is given to ensure |d| < p/2.

The X-ray beam travels along (sin ω, 0, cos ω) in these axes, so ω = 0 is normal incidence. The model treats the gratings as thin, symmetric sheets that scatter once and coherently, with equal attenuation of both waves. In order n their amplitudes A and B are real, constant over the scan and of equal sign, so AB > 0.

The given readings are the angles of the intensity maxima nearest normal incidence:

order 3: ω₃ = 0.00833 rad
order 2: ω₂ = −0.0250 rad

Wrong attempt: the overlay found here is false

(W1) The intensity of order n is
I_n = A² + B² + 2AB cos[(2πn/p)(d − D tan ω)].

(W2) Since AB > 0, the intensity is greatest where the cosine equals 1.

(W3) The cosine equals 1, so its argument is zero and d = D tan ω.

(W4) Order 3 then gives d = 16.7 nm.

The symptom

The same recipe applied to order 2 gives d = −50.0 nm. One pair of gratings cannot have both offsets.

The intensities show the same conflict. With the overlay of (W4), the cosine in (W1) for order 2 at ω₂ is −0.500. The attempt therefore predicts an intensity close to A² + B² − AB at an angle where the reading has the maximum, (A + B)². The two differ by 3AB, with A and B taken for order 2.

The faulty line

Line (W3) is at fault. A cosine equals 1 when its argument is any integer multiple of 2π, and the attempt kept the multiple zero without a reason. Lines (W1) and (W2) stand.

Mended derivation

1. Geometry. At small scattering angles the momentum transfer q is taken perpendicular to the beam:
q_x sin ω + q_z cos ω = 0, hence q_z = −q_x tan ω.
The periodicity along x sets q_x = 2πn/p.

2. Amplitude. With the phase convention exp(−iq·r), a uniform line of width b centred at x = d contributes
∫ exp(−iq_x x) dx = exp(−iq_x d) · 2 sin(q_x b/2)/q_x,
the integral running from d − b/2 to d + b/2. The factor after the exponential is real because the line is symmetric. The displacement D along z adds the phase factor exp(−iq_z D). The sum of both layers is
F_n = A + B exp[−i(q_x d + q_z D)].

3. Intensity. Inserting q_x and q_z and taking |F_n|² gives
I_n = A² + B² + 2AB cos[(2πn/p)(d − D tan ω)].

4. Maxima. The argument must equal 2πm with m any integer, so

d = D tan ω + m p/n.

Replacing d by d + p/n adds 2π to the argument and leaves I_n unchanged at every ω. A scan of one order therefore fixes d modulo p/n, whichever of its maxima is read.

5. Candidates. The offsets that satisfy |d| < p/2 are

order 3: −117 nm, 16.7 nm, 150 nm
order 2: −50.0 nm, 150 nm

The last entries of the two lists differ by 0.0041 nm. Every other pair differs by more than p/10. The matching pair gives

d = 150 nm,

where the order 3 value has been adopted.

6. What the two orders settle. Suppose two offsets fit both orders exactly. Their difference is then jp/3 and also kp/2, with j and k integers. Hence 2j = 3k, so k is even and the difference is a whole multiple of p. Orders 2 and 3 together thus fix d modulo p, and the condition |d| < p/2 selects one value. Without that condition the multiple of p would stay open, because a shift by p changes the argument in every order n by 2πn.

Size of the error

The attempt took m = 0 in order 3, where the matching candidate has m = 1. Its error, wrong value minus mended value, is

−p/3 = −133 nm.

The attempt reports an overlay of 16.7 nm in place of 150 nm. In order 2 the error shifts the argument of the cosine by −4π/3. This turns the value 1 at a maximum into −1/2, which accounts for the symptom.